# Roth's g-Factor from the Orbital Moment Matrix, Evaluated for GaAs

## The decision: which third parameter to use

A calculation of electron spin splitting in GaAs needs the conduction-electron g-factor. Roth's formula gives it from the band gap, the spin-orbit splitting of the valence band and one more parameter. That parameter can be the interband momentum matrix element, or it can be eliminated in favour of the effective mass. With rough typical inputs the first choice gives $g^*\approx-0.32$ and the second $g^*\approx+0.2$. The choice therefore decides which spin state is predicted to lie lower, and making it requires knowing where the formula comes from.

Conventions: the electron charge is $-e$ with $e>0$, $\mu_B=e\hbar/2m_0>0$, and the field $B$ points along $z$. The spin Hamiltonian is $H=\tfrac12 g^*\mu_B\,\boldsymbol\sigma\cdot\mathbf B$, so a free electron has $g_0=+2.0023$ and its spin-up state has the spin moment $-\tfrac12 g_0\mu_B$.

## Simple case: one level without spin

Take a nondegenerate band edge $c$ at $\mathbf k=0$, with energy $E_c$ and no diagonal momentum. Other bands $n$ have energies $E_n$. Let $F_c,F_n$ be the envelope amplitudes. The $\mathbf k\cdot\mathbf p$ equation for a remote amplitude, with couplings among the remote bands left out, is

$$\left(E-E_n-\frac{\hbar^2k^2}{2m_0}\right)F_n=\frac{\hbar}{m_0}\sum_\beta p^\beta_{nc}k_\beta F_c .$$

Near the band edge, and to leading order in $k$, the bracket is $E_c-E_n$. Inserting $F_n$ into the equation for $F_c$ gives the effective Hamiltonian

$$H_{\rm eff}=E_c+\sum_{\alpha\beta}D^{\alpha\beta}k_\alpha k_\beta,\qquad
D^{\alpha\beta}=\frac{\hbar^2}{2m_0}\delta_{\alpha\beta}+\frac{\hbar^2}{m_0^2}\sum_n\frac{p^\alpha_{cn}p^\beta_{nc}}{E_c-E_n}.$$

The order of $k_\alpha k_\beta$ has been kept because in a magnetic field the components do not commute. With $\hbar\mathbf k=-i\hbar\nabla+e\mathbf A$,

$$[k_x,k_y]=\frac{e}{\hbar^2}(-i\hbar)(\partial_xA_y-\partial_yA_x)=-\frac{ieB}{\hbar}.$$

Split each product as $k_\alpha k_\beta=\tfrac12\{k_\alpha,k_\beta\}+\tfrac12[k_\alpha,k_\beta]$. The anticommutators give the effective mass. The commutators give

$$\tfrac12(D^{xy}-D^{yx})[k_x,k_y]=-\frac{ieB}{2\hbar}(D^{xy}-D^{yx})\equiv-M_zB .$$

The free-electron part of $D$ is symmetric and drops out, which leaves

$$M_z=\mu_B\frac{i}{m_0}\sum_n\frac{p^x_{cn}p^y_{nc}-p^y_{cn}p^x_{nc}}{E_c-E_n}. \tag{1}$$

Now let $c$ be an s-like state $S$ coupled to p-like states $X,Y,Z$. Define the real parameter $P$ by $\langle S|p_x|X\rangle=im_0P/\hbar$, and likewise for $y$ and $z$. Suppose that the circular states $|\pm\rangle=(|X\rangle\pm i|Y\rangle)/\sqrt2$ lie at distances $G_\pm$ below $S$. Then

$$p^x_{S\pm}=\frac{i m_0P}{\sqrt2\,\hbar},\qquad p^y_{S\pm}=\mp\frac{m_0P}{\sqrt2\,\hbar}.$$

The reversed elements are complex conjugates, so

$$p^x_{S\pm}p^y_{\pm S}=\mp\frac{i m_0^2P^2}{2\hbar^2},\qquad
p^y_{S\pm}p^x_{\pm S}=\pm\frac{i m_0^2P^2}{2\hbar^2}.$$

Their difference is $\mp i m_0^2P^2/\hbar^2$. With the Kane energy $E_P=2m_0P^2/\hbar^2$, equation (1) becomes

$$M_z=\frac{\mu_BE_P}{2}\left(\frac1{G_+}-\frac1{G_-}\right). \tag{2}$$

Limit: for $G_+=G_-$ the moment vanishes. An s-like band edge thus has an orbital moment here only if the two circular channels have different energy denominators. Without an applied field, time-reversal symmetry forbids that difference in a spinless system. With spin, it can differ in opposite senses for the two members of a Kramers pair.

## Generalization: the moment matrix of a Kramers pair

For two degenerate states $s,s'$ the same elimination gives a $2\times2$ matrix:

$$(M_z)_{ss'}=\mu_B\frac{i}{m_0}\sum_n\frac{p^x_{sn}p^y_{ns'}-p^y_{sn}p^x_{ns'}}{E_c-E_n}, \tag{3}$$

where $n$ runs over states outside the pair. Two rewritings show that this is the orbital moment.

First, neglect spin-orbit corrections to the velocity, so that $[\mathbf r,H]=i\hbar\mathbf p/m_0$. Its matrix element between $s$ and $n$ is $(E_n-E_c)\mathbf r_{sn}=i\hbar\mathbf p_{sn}/m_0$, hence $\mathbf r_{sn}=-i\hbar\mathbf p_{sn}/[m_0(E_c-E_n)]$. The interband angular momentum is therefore

$$(L_z)_{ss'}=\sum_n(x_{sn}p^y_{ns'}-y_{sn}p^x_{ns'})
=-\frac{i\hbar}{m_0}\sum_n\frac{p^x_{sn}p^y_{ns'}-p^y_{sn}p^x_{ns'}}{E_c-E_n},$$

and (3) is $M_z=-\mu_BL_z/\hbar$, as it should be for a negative charge.

Second, let $D_\beta u_s$ be the $k_\beta$ derivative of the periodic Bloch function with its part inside the pair projected out. First-order perturbation theory gives

$$|D_\beta u_{s'}\rangle=\frac{\hbar}{m_0}\sum_n|n\rangle\frac{p^\beta_{ns'}}{E_c-E_n}.$$

Between two such derivatives, $H-E_c$ supplies a factor $E_n-E_c$, which cancels one denominator and leaves a minus sign:

$$\langle D_xu_s|(H-E_c)|D_yu_{s'}\rangle=-\frac{\hbar^2}{m_0^2}\sum_n\frac{p^x_{sn}p^y_{ns'}}{E_c-E_n}.$$

Multiplying by $-ie/2\hbar$ and subtracting the term with $x$ and $y$ exchanged reproduces (3):

$$(M_z)_{ss'}=-\frac{ie}{2\hbar}\left[\langle D_xu_s|(H-E_c)|D_yu_{s'}\rangle-(x\leftrightarrow y)\right].$$

This is the form used in the theory of orbital magnetization. The moment is a property of how the Bloch states change with $\mathbf k$, and it can be nonzero although the band-edge function is purely s-like.

## The eight-band Kane model

The model contains $S$ with two spins at energy $E_g$, and $X,Y,Z$ with two spins. Spin-orbit coupling splits the latter into a quartet $\Gamma_8$ (total angular momentum $J=3/2$) at energy 0 and a pair $\Gamma_7$ ($J=1/2$) at $-\Delta$. Remote bands and the inversion asymmetry of the crystal are left out.

Let $\mathbf l$ be the dimensionless angular momentum matrices of the p states, with $\langle X|l_z|Y\rangle=-i$. From $\mathbf l\cdot\boldsymbol\sigma=J(J+1)-2-\tfrac34$, the eigenvalue is $1$ in $\Gamma_8$ and $-2$ in $\Gamma_7$. The projectors are therefore

$$Q_8=\frac{2+\mathbf l\cdot\boldsymbol\sigma}{3},\qquad Q_7=\frac{1-\mathbf l\cdot\boldsymbol\sigma}{3}.$$

Between $X$ and $Y$ only $l_z$ has a matrix element, so

$$\langle X|Q_8|Y\rangle=-\frac{i\sigma_z}{3},\qquad \langle X|Q_7|Y\rangle=+\frac{i\sigma_z}{3}.$$

The sum over the quartet is

$$\sum_{n\in\Gamma_8}p^x_{sn}p^y_{ns'}=\left(\frac{im_0P}{\hbar}\right)\left(\frac{-im_0P}{\hbar}\right)\langle X|Q_8|Y\rangle_{ss'}=-\frac{i}{3}\frac{m_0^2P^2}{\hbar^2}(\sigma_z)_{ss'} .$$

Exchanging $x$ and $y$ reverses the sign, so the antisymmetric difference is twice this. $\Gamma_7$ gives the opposite value. Equation (3) becomes

$$M_z=\mu_B\frac{i}{m_0}\frac{m_0^2P^2}{\hbar^2}\left(-\frac{2i}{3}\right)\left[\frac1{E_g}-\frac1{E_g+\Delta}\right]\sigma_z
=\frac{\mu_BE_P}{3}\,\frac{\Delta}{E_g(E_g+\Delta)}\,\sigma_z .$$

Cyclic permutation of $x,y,z$ gives the other components, so $\mathbf M\propto\boldsymbol\sigma$. Adding the spin term,

$$H=\tfrac12g_0\mu_BB\sigma_z-M_zB=\tfrac12\mu_BB\sigma_z\left[g_0-\frac{2E_P\Delta}{3E_g(E_g+\Delta)}\right],$$

and the bracket is Roth's g-factor:

$$\boxed{g^*=g_0-\frac{2E_P\,\Delta}{3E_g(E_g+\Delta)}} \tag{4}$$

It holds at the band edge, to first order in $B$, within this model.

**Limits.** For $\Delta\to0$, $g^*\to g_0$: the spin decouples from the orbital motion. For $\Delta\to\infty$ the split-off band drops out and $g^*\to g_0-2E_P/3E_g$. Hence if $2E_P\le3g_0E_g$, no value of $\Delta$ makes $g^*$ negative. Spin-orbit coupling alone does not fix the sign.

## Which channel sets the sign

Equation (2) gives the same result channel by channel. Through $p_x$ and $p_y$, the spin-up $S$ state couples to $|+\rangle\!\uparrow$ and $|-\rangle\!\uparrow$. The first has $J_z=+3/2$ and is a pure heavy-hole state. The second has $J_z=-1/2$ and is shared between the multiplets. Since $\langle\mathbf l\cdot\boldsymbol\sigma\rangle=-1$ in it, its weight is $(2-1)/3=1/3$ in $\Gamma_8$ (light hole) and $(1+1)/3=2/3$ in $\Gamma_7$ (split-off). Therefore

$$\frac{M_{\uparrow}}{\mu_B}=\frac{E_P}{2E_g}-\frac{E_P}{6E_g}-\frac{E_P}{3(E_g+\Delta)} . \tag{5}$$

At $\Delta=0$ the three terms cancel. A finite $\Delta$ enlarges the last denominator, and a positive orbital moment remains, opposite to the spin moment $-g_0/2$. The g-factor is negative when the orbital moment is the larger of the two.

For GaAs at low temperature take the rough typical values $E_g=1.52$ eV, $\Delta=0.34$ eV and $E_P=29$ eV. In units of $\mu_B$, equation (5) gives

$$9.54-3.18-5.20=+1.16 .$$

The spin moment is $-1.00$, so the total moment of the spin-up state is $+0.16$. Since the energy is minus moment times field, spin up lies lower. Equation (4) gives

$$g^*=2.0023-\frac{2(29)(0.34)}{3(1.52)(1.86)}=2.0023-2.3250=-0.323 .$$

The spin splitting at 1 T is $0.3227\times57.88\ \mu\text{eV}\approx19\ \mu$eV.

Two calculations avoid the sum over states. Numerical derivatives of the band projectors give an orbital moment of $+1.1625\,\mu_B$, equal to the channel sum. Diagonalizing the full eight-band Hamiltonian at 0.1 and 0.2 T and extrapolating to zero field gives $g^*=-0.3227$, in agreement with (4).

The negative sign is the small remainder of two numbers near 2. Setting (4) to zero gives the thresholds

$$E_P^{(0)}=\frac{3g_0E_g(E_g+\Delta)}{2\Delta}\approx25\ \text{eV},\qquad
\Delta^{(0)}=\frac{3g_0E_g^2}{2E_P-3g_0E_g}\approx0.28\ \text{eV},$$

each with the other two parameters held fixed. The inputs lie on the negative side, but not far from the boundary: $g^*$ changes by $-0.08$ for each additional eV of $E_P$.

## Generalization to the mass, and the trap in it

The symmetric part of $D$ gives the mass through $D^{xx}=\hbar^2/2m^*$. Because $\mathbf l\cdot\boldsymbol\sigma$ has no diagonal element in $X$, $\langle X|Q_8|X\rangle=2/3$ and $\langle X|Q_7|X\rangle=1/3$. Hence

$$\frac{m_0}{m^*}=1+\frac{E_P}{3}\left[\frac2{E_g}+\frac1{E_g+\Delta}\right]=1+\frac{E_P(3E_g+2\Delta)}{3E_g(E_g+\Delta)} .$$

Solving for $E_P/[3E_g(E_g+\Delta)]$ and inserting it in (4),

$$g^*=g_0-2\left(\frac{m_0}{m^*}-1\right)\frac{\Delta}{3E_g+2\Delta}. \tag{6}$$

Within the model (4) and (6) are equivalent, provided that $m^*$ is the model's own mass, here $0.053\,m_0$. The measured mass of GaAs is roughly $0.067\,m_0$, and using it gives

$$g^*=2.002-2(13.93)\frac{0.34}{5.24}\approx+0.2 .$$

Equation (6) assumes that the whole difference between $m^*$ and $m_0$ comes from the valence bands. Bands above the conduction edge break this assumption. Consider an upper p-like set with Kane energy $E_P'$, its $\Gamma_7$ pair at a distance $a$ above the conduction edge and its $\Gamma_8$ quartet at $b>a$. The denominators are now $-a$ and $-b$, so the same algebra gives

$$\delta\!\left(\frac{m_0}{m^*}\right)=-\frac{E_P'}{3}\left(\frac2b+\frac1a\right),\qquad
\delta g=-\frac{2E_P'}{3}\left(\frac1a-\frac1b\right).$$

Both are negative. These bands make the electron heavier, which (6) reads as a weaker valence coupling and hence a more positive $g^*$. Their actual contribution, as long as spin-orbit coupling between them and the valence bands is left out, makes $g^*$ more negative.

With the rough values $E_P'=6$ eV, $a=4.50-1.52=2.98$ eV and $b=a+0.17=3.15$ eV, the mass rises from $0.053$ to $0.059\,m_0$ while $g^*$ moves from $-0.32$ to $-0.40$. This accounts for part of the mass discrepancy; the rest is not resolved here. For the decision at the start, the interband matrix element belongs in (4), and a measured mass belongs in (6) only if remote bands contribute negligibly to it. The matrix element must not itself have been deduced from the measured mass with the eight-band mass formula: that would give $E_P\approx22.5$ eV, and (4) would return the same $+0.2$.

## Beside real GaAs

The measured low-temperature g-factor of GaAs is roughly $-0.4$. With $E_P=29$ eV the model has the right sign and size, but the closeness should not be over-read: the sign is lost for $E_P$ below about 25 eV, and neglected terms are comparable with the result itself.

The largest term examined at low temperature is spin-orbit coupling between the valence and upper p-like bands, which a crystal without inversion symmetry allows. Include the upper bands of the previous section and couple them to the valence bands by $\tfrac13\Delta'\,\mathbf l\cdot\boldsymbol\sigma$, with the rough size $|\Delta'|=0.05$ eV. Then $g^*$ becomes $-0.23$ or $-0.56$, depending on the sign of $\Delta'$ relative to the product of the two momentum matrix elements. That sign is not determined here. With $E_P=29$ eV the negative sign of $g^*$ survives in both cases, but for the sign of $\Delta'$ that gives $-0.23$ it would be lost if $E_P$ were below about 26 eV.

Electrons in devices also have kinetic or confinement energy. For an electron at energy $\varepsilon$ above the edge, the denominators in (4) become approximately $E_g+\varepsilon$ and $E_g+\Delta+\varepsilon$, which weakens the orbital term. Diagonalizing the eight-band model at 10 T gives $-0.28$ for the lowest Landau level, 11 meV above the edge, and $-0.21$ for the next, at 32 meV. The enlarged denominators alone account for about 0.03 of the first shift of 0.04. These values give a scale for confinement in quantum wells, but not a prediction, since barrier penetration and anisotropy are absent. They also understate the energy dependence, because the valence bands of this model carry only a free-electron term. Adding the upper p-like bands together with their momentum coupling to the valence bands (Kane-type energy of roughly 17 eV) leaves the band-edge value at $-0.40$ but raises the slope of $g^*$ with energy from about 3.6 to about 5.5 per eV.

Warming to 300 K narrows the gap by roughly 0.1 eV. Changing only the gap in (4), from 1.52 to 1.42 eV with $\Delta$ and $E_P$ fixed, gives $-0.63$. The measured g-factor becomes less negative on warming, so this substitution does not describe the temperature dependence. The mean thermal energy, $\tfrac32k_BT=39$ meV, is close to that of the second Landau level above, where nonparabolicity moves $g^*$ upward by about 0.11; averaged over a thermal distribution the shift is about 0.14. It has the observed direction, but within the eight-band model it is too small to offset the shift of $-0.31$ from the full gap change: the thermal average at a gap of 1.42 eV is about $-0.45$. This balance depends on the model. The valence to upper-band momentum coupling raises the thermal shift to roughly 0.25. It is also commonly argued that only the lattice-dilation part of the gap change, roughly 0.03 eV, belongs in the denominators; with that part alone the eight-band average is about $-0.26$, less negative than at low temperature, as observed. Equation (4) is thus a band-edge, low-temperature estimate. The numerical output lists the values used.

## Table of computed values

```
INPUT, rough typical GaAs values
gap Eg = 1.52 eV
spin-orbit splitting D = 0.34 eV
Kane energy EP = 29.0 eV
Kane parameter P = 1.0511 eV nm
free-electron g0 = 2.00232 (dimensionless)
Bohr magneton = 57.884 ueV/T
MOMENT OF THE SPIN-UP STATE ALONG z
heavy-hole channel Jz=+3/2 = +9.5395 muB
light-hole channel Jz=-1/2 = -3.1798 muB
split-off channel Jz=-1/2 = -5.1971 muB
orbital moment, sum of channels = +1.1625 muB
orbital moment, projector derivatives = +1.1625 muB
spin moment = -1.0012 muB
total moment = +0.1614 muB
G-FACTOR (dimensionless)
orbital part of g = -2.3250
g, Roth formula = -0.3227
g, full model in weak field = -0.3227
Zeeman splitting size at 1 T = 18.68 ueV
EP at which g = 0 = 24.97 eV
D at which g = 0 = 0.284 eV
slope dg/dEP = -0.0802 per eV
MASS
m*/m0, eight-band formula = 0.0529
m*/m0, band curvature = 0.0529
m*/m0, rough measured input = 0.067
g if that mass is put in the mass form = +0.195
NEGLECTED: UPPER p-LIKE CONDUCTION BANDS, rough inputs
lower upper level above valence top = 4.5 eV
their spin-orbit splitting = 0.17 eV
their Kane energy = 6.0 eV
size of spin-orbit coupling to valence = 0.05 eV
g with upper bands, no such coupling = -0.395
g with coupling of positive sign = -0.229
g with coupling of negative sign = -0.563
m*/m0 with upper bands, no coupling = 0.0589
NEGLECTED: NONPARABOLICITY AND TEMPERATURE
g at 10 T, Landau level 0 = -0.2830
energy of level 0 above Eg = 10.89 meV
g at 10 T, Landau level 1 = -0.2083
energy of level 1 above Eg = 32.27 meV
mean thermal energy 3kT/2 at 300 K = 38.8 meV
rough gap at 300 K = 1.42 eV
g with only the gap changed to that = -0.628
```
